# Why a stable oxide can still dissolve quickly in acid: a program that tests the result

The molecular numbers use the small basis 3-21G, so they illustrate the point and are not converged values.

```python
# Result under test: oxide formation energy does not set the acid etch rate.
# Dissolution free energy is independent of the elemental metal reference.
# A chain with state energies G[i], transition-state energies B[i] and both
# end occupations set to one has flux
#   J = (kT/h) * (1 - exp((G[-1]-G[0])/kT)) / sum(exp((B-G[0])/kT)).
# Energies are in eV; kT is thermal energy; h is Planck's constant.
# Thermochemical data and etch rates below are rough typical inputs.
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, lib

lib.num_threads(1)
temperature = 298.15
charge = const.e
kT = const.k * temperature / charge
attempt = const.k * temperature / const.h


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# Elemental references: composition columns are metal, O, H, charge.
# Species: metal, O2, H2, H+(aq), MO, M2+(aq), H2O.
composition = np.array([
    [1, 0, 0, 0], [0, 2, 0, 0], [0, 0, 2, 0], [0, 0, 1, 1],
    [1, 1, 0, 0], [1, 0, 0, 2], [0, 1, 2, 0]], dtype=float)
reaction = np.array([0, 0, 0, -2, -1, 1, 1], dtype=float)
rng = np.random.default_rng(4)
species_energy = rng.normal(size=7)


def formation_energies(energies):
    references = np.linalg.solve(composition[:4], energies[:4])
    return energies - composition @ references


metal_shift = 2.0
formation_before = formation_energies(species_energy)
shifted_energy = species_energy.copy()
shifted_energy[0] += metal_shift
formation_after = formation_energies(shifted_energy)
direct_reaction = reaction @ species_energy
assert abs(reaction @ formation_before - direct_reaction) < 1e-12
assert abs(reaction @ formation_after - direct_reaction) < 1e-12
oxide_shift = formation_after[4] - formation_before[4]
assert abs(oxide_shift + metal_shift) < 1e-12

# Stationary flux from the master equation, in units of kT/h.


def solve_chain(G, B):
    forward = np.exp(-(B - G[:-1]) / kT)
    backward = np.exp(-(B - G[1:]) / kT)
    count = len(G) - 2
    matrix = np.zeros((count, count))
    source = np.zeros(count)
    for row in range(count):
        state = row + 1
        matrix[row, row] = backward[state - 1] + forward[state]
        if row > 0:
            matrix[row, row - 1] = -forward[state - 1]
        else:
            source[row] += forward[0]
        if row < count - 1:
            matrix[row, row + 1] = -backward[state]
        else:
            source[row] += backward[-1]
    occupation = np.linalg.solve(matrix, source)
    return forward[0] - backward[0] * occupation[0], occupation


def chain_formula(G, B):
    bracket = 1 - np.exp((G[-1] - G[0]) / kT)
    return bracket / np.exp((B - G[0]) / kT).sum()


G = np.array([0.0, 0.10, 0.05, 0.15, -0.10])
B = np.array([0.35, 0.50, 0.45, 0.40])
flux, occupation = solve_chain(G, B)
assert abs(flux / chain_formula(G, B) - 1) < 1e-9
assert occupation.sum() < 0.1
downhill = G.copy()
downhill[-1] = -1.30
flux_downhill, _ = solve_chain(downhill, B)
downhill_ratio = flux_downhill / flux
assert 1.0 < downhill_ratio < 1.03
step = 1e-5
upper, lower = G.copy(), G.copy()
upper[0] += step
lower[0] -= step
slope = np.log(solve_chain(upper, B)[0] / solve_chain(lower, B)[0])
slope /= 2 * step
slope_formula = 1 / (kT * (1 - np.exp((G[-1] - G[0]) / kT)))
assert abs(slope / slope_formula - 1) < 1e-5
stabilized = G.copy()
stabilized[0] -= 0.05
stabilized_ratio = solve_chain(stabilized, B)[0] / flux
assert stabilized_ratio < 1

# Born solvation: field-energy integral against closed form.
epsilon_water = 78.4
ion_charge = 2


def born_energy(radius):
    factor = (ion_charge * charge)**2 / (8 * np.pi * const.epsilon_0)
    return -factor * (1 - 1 / epsilon_water) / radius / charge


def field_energy(radius, epsilon):
    # The substitution r = radius/u maps the exterior to 0 < u < 1.
    def integrand(u):
        r = radius / u
        field = ion_charge * charge / (
            4 * np.pi * const.epsilon_0 * epsilon * r**2)
        density = 0.5 * const.epsilon_0 * epsilon * field**2
        return density * 4 * np.pi * r**2 * radius / u**2 / charge
    return quad(integrand, 0, 1)[0]


radius = 0.15e-9
born = born_energy(radius)
born_numeric = field_energy(radius, epsilon_water) - field_energy(radius, 1)
assert abs(born_numeric / born - 1) < 1e-8
born_change = born_energy(0.16e-9) - born

# Proton affinities at fixed heavy-atom geometry, gas phase, HF/3-21G.


def hf_energy(atoms, total_charge):
    molecule = gto.M(atom=atoms, charge=total_charge, basis="3-21g",
                     unit="Angstrom", verbose=0)
    solver = scf.RHF(molecule)
    solver.conv_tol = 1e-8
    energy = solver.kernel()
    assert solver.converged
    return energy


edge = 1.95
cube = []
for i in range(2):
    for j in range(2):
        for k in range(2):
            element = "O" if (i + j + k) % 2 == 0 else "Mg"
            cube.append((element, (edge * i, edge * j, edge * k)))
oh_length = 0.97
corner_proton = tuple(-oh_length * np.ones(3) / np.sqrt(3))
half_angle = np.deg2rad(72)
disiloxane = [("O", (0.0, 0.0, 0.0))]
for side in (-1, 1):
    axis = np.array([side * np.sin(half_angle), -np.cos(half_angle), 0])
    silicon = 1.63 * axis
    disiloxane.append(("Si", tuple(silicon)))
    normal = np.array([0.0, 0.0, 1.0])
    in_plane = side * np.cross(normal, axis)
    for phi in np.arange(3) * 2 * np.pi / 3:
        radial = np.cos(phi) * in_plane + np.sin(phi) * normal
        direction = axis / 3 + np.sqrt(8) / 3 * radial
        disiloxane.append(("H", tuple(silicon + 1.48 * direction)))
bridge_proton = (0.0, oh_length, 0.0)
hartree = const.physical_constants["Hartree energy in eV"][0]


def proton_affinity(atoms, proton):
    bare = hf_energy(atoms, 0)
    protonated = hf_energy(atoms + [("H", proton)], 1)
    return (bare - protonated) * hartree


affinity_mgo = proton_affinity(cube, corner_proton)
affinity_bridge = proton_affinity(disiloxane, bridge_proton)
assert affinity_mgo > affinity_bridge + 1.0

# Rough standard formation free energies, eV per formula unit.
gf_mgo, gf_mg_ion, gf_water, gf_silica = -5.9, -4.7, -2.5, -8.8
gf_silica_per_o = gf_silica / 2
assert gf_mgo < gf_silica_per_o and gf_silica < gf_mgo
mgo_standard = gf_mg_ion + gf_water - gf_mgo
rounding_bound = 3 * 0.05
acid_activity, mg_activity = 1e-2, 1e-3
mgo_drive = mgo_standard + kT * np.log(mg_activity / acid_activity**2)
assert mgo_drive + rounding_bound < 0
solubility, dissolved_silica = 2e-3, 1e-6
silica_standard = -kT * np.log(solubility)
silica_drive = silica_standard + kT * np.log(dissolved_silica)
silica_bracket = 1 - np.exp(silica_drive / kT)
assert silica_drive < 0 and silica_bracket > 0.99

# Rough densities in kg/m3; molar masses in kg/mol.
volume_mgo = 0.0403 / 3600
volume_silica = 0.0601 / 2200
layer_mgo = (volume_mgo / const.N_A)**(1 / 3)
layer_silica = (volume_silica / const.N_A)**(1 / 3)
rate_mgo, rate_silica, rate_hf = 1.0, 1e-6, 100.0


def effective_barrier(rate_nm_min, layer):
    velocity = rate_nm_min * 1e-9 / 60
    return kT * np.log(layer * attempt / velocity)


barrier_mgo = effective_barrier(rate_mgo, layer_mgo)
barrier_silica = effective_barrier(rate_silica, layer_silica)
barrier_hf = effective_barrier(rate_hf, layer_silica)
naive_decades = (gf_silica_per_o - gf_mgo) / (kT * np.log(10))
observed_decades = np.log10(rate_mgo / rate_silica)

# Closed bath: one litre and one side of a 300 mm wafer.
film = 100.0
wafer_area = np.pi * 0.15**2
silica_capacity = solubility * volume_silica / wafer_area * 1e9
assert silica_capacity > film
silica_minutes = -silica_capacity / rate_silica * np.log(
    1 - film / silica_capacity)
integral_minutes = quad(
    lambda h: 1 / (rate_silica * (1 - h / silica_capacity)), 0, film)[0]
assert abs(integral_minutes / silica_minutes - 1) < 1e-8
silica_years = silica_minutes * 60 / const.year
mgo_minutes = film / rate_mgo

# Rough sizes of neglected effects. The acid supply counts proton diffusion
# alone; the ionic field roughly halves it. The Wigner formula fails for this
# mode below about 343 K; a symmetric Eckart barrier 0.3 to 1.2 eV high gives
# a factor of 10 to 44, equivalent to 0.06 to 0.10 eV. The 80 C rate treats
# the whole silica barrier as activation energy; measured values near 0.7 eV
# give less than 0.0001 nm/min.
hydroxide_gain = 0.3
drive_from_hydroxide = mgo_drive + hydroxide_gain
ionic_strength = 0.5 * (0.01 + 4 * 0.001 + 0.012)
kappa = np.sqrt(2 * const.N_A * charge**2 * ionic_strength * 1000 / (
    epsilon_water * const.epsilon_0 * const.k * temperature))
activity_shift = -ion_charge**2 * charge * kappa / (
    8 * np.pi * epsilon_water * const.epsilon_0)
diffusivity, boundary_layer = 9e-9, 50e-6
diffusion_rate = (diffusivity * acid_activity * 1000 / boundary_layer
                  * volume_mgo / 2 * 1e9 * 60)
magnesium_moles = film * 1e-9 * wafer_area / volume_mgo
acid_used = 2 * magnesium_moles / acid_activity
site_shift = kT * np.log(100)
mode_wavenumber = 1500.0
quantum_ratio = const.h * const.c * mode_wavenumber * 100 / (
    const.k * temperature)
wigner_factor = 1 + quantum_ratio**2 / 24
tunnel_shift = kT * np.log(wigner_factor)
hot_temperature = 353.15
hot_kT = const.k * hot_temperature / charge
hot_rate = rate_silica * hot_temperature / temperature * np.exp(
    barrier_silica / kT - barrier_silica / hot_kT)
assert diffusion_rate > 10 * rate_mgo
assert drive_from_hydroxide + rounding_bound < 0
assert site_shift + tunnel_shift < barrier_silica - barrier_mgo
assert hot_rate < rate_mgo

show("Temperature", temperature, "K", ".2f")
show("Thermal energy kT", kT, "eV", ".5f")
show("Metal reference shift", metal_shift, "eV")
show("Resulting oxide formation shift", oxide_shift, "eV")
show("Chain flux / (kT/h)", flux, "", ".4e")
show("Flux ratio, product -1.30 vs -0.10 eV", downhill_ratio, "", ".4f")
show("Flux ratio, solid stabilized 0.05 eV", stabilized_ratio, "", ".4f")
show("Born energy, charge 2, radius 0.15 nm", born, "eV", ".2f")
show("Born change, radius 0.15 to 0.16 nm", born_change, "eV", ".2f")
show("Mg4O4 proton affinity HF/3-21G", affinity_mgo, "eV", ".2f")
show("Disiloxane proton affinity HF/3-21G", affinity_bridge, "eV", ".2f")
show("Rough formation free energy MgO", gf_mgo, "eV")
show("Rough formation free energy Mg2+(aq)", gf_mg_ion, "eV")
show("Rough formation free energy water", gf_water, "eV")
show("Rough formation free energy SiO2", gf_silica, "eV")
show("SiO2 formation free energy per O", gf_silica_per_o, "eV")
show("MgO standard dissolution free energy", mgo_standard, "eV", ".2f")
show("Worst rounding error of that value", rounding_bound, "eV")
show("MgO drive at pH 2 and 1 mmol/L Mg2+", mgo_drive, "eV", ".2f")
show("Rough silica solubility", solubility * 1000, "mmol/L")
show("Silica standard dissolution energy", silica_standard, "eV")
show("Silica drive at 1 umol/L dissolved", silica_drive, "eV")
show("Silica affinity bracket", silica_bracket, "", ".4f")
show("Rough MgO rate in dilute acid", rate_mgo, "nm/min")
show("Rough silica rate in dilute acid", rate_silica, "nm/min")
show("Rough silica rate in buffered HF", rate_hf, "nm/min")
show("MgO layer thickness", layer_mgo * 1e9, "nm")
show("Silica layer thickness", layer_silica * 1e9, "nm")
show("MgO effective barrier", barrier_mgo, "eV")
show("Silica effective barrier in acid", barrier_silica, "eV")
show("Silica effective barrier in buffered HF", barrier_hf, "eV")
show("False rule: MgO slower by decades", naive_decades, "", ".1f")
show("Rough observation: MgO faster by decades", observed_decades)
show("Film thickness", film, "nm")
show("Silica dissolved at bath saturation", silica_capacity, "nm")
show("MgO film removal time", mgo_minutes, "min")
show("Silica film removal time", silica_years, "years")
show("MgO drive if surface is hydroxide", drive_from_hydroxide, "eV")
show("Mg2+ ionic-activity shift", activity_shift, "eV")
show("MgO rate limit, proton diffusion alone", diffusion_rate, "nm/min")
show("Acid consumed by MgO film", 100 * acid_used, "%")
show("Barrier shift if 1% sites active", site_shift, "eV")
show("Assumed proton barrier mode", mode_wavenumber, "cm^-1", ".0f")
show("Wigner factor, outside its valid range", wigner_factor)
show("Barrier shift from Wigner factor, too small", tunnel_shift, "eV")
show("Silica acid rate at 80 C, upper estimate", hot_rate, "nm/min")
print("success")
```

It prints:

```
Temperature: 298.15 K
Thermal energy kT: 0.02569 eV
Metal reference shift: 2 eV
Resulting oxide formation shift: -2 eV
Chain flux / (kT/h): 2.9686e-09
Flux ratio, product -1.30 vs -0.10 eV: 1.0208
Flux ratio, solid stabilized 0.05 eV: 0.1250
Born energy, charge 2, radius 0.15 nm: -18.95 eV
Born change, radius 0.15 to 0.16 nm: 1.18 eV
Mg4O4 proton affinity HF/3-21G: 11.88 eV
Disiloxane proton affinity HF/3-21G: 7.76 eV
Rough formation free energy MgO: -5.9 eV
Rough formation free energy Mg2+(aq): -4.7 eV
Rough formation free energy water: -2.5 eV
Rough formation free energy SiO2: -8.8 eV
SiO2 formation free energy per O: -4.4 eV
MgO standard dissolution free energy: -1.30 eV
Worst rounding error of that value: 0.15 eV
MgO drive at pH 2 and 1 mmol/L Mg2+: -1.24 eV
Rough silica solubility: 2 mmol/L
Silica standard dissolution energy: 0.16 eV
Silica drive at 1 umol/L dissolved: -0.195 eV
Silica affinity bracket: 0.9995
Rough MgO rate in dilute acid: 1 nm/min
Rough silica rate in dilute acid: 1e-06 nm/min
Rough silica rate in buffered HF: 100 nm/min
MgO layer thickness: 0.265 nm
Silica layer thickness: 0.357 nm
MgO effective barrier: 0.828 eV
Silica effective barrier in acid: 1.19 eV
Silica effective barrier in buffered HF: 0.717 eV
False rule: MgO slower by decades: 25.4
Rough observation: MgO faster by decades: 6
Film thickness: 100 nm
Silica dissolved at bath saturation: 773 nm
MgO film removal time: 100 min
Silica film removal time: 204 years
MgO drive if surface is hydroxide: -0.941 eV
Mg2+ ionic-activity shift: -0.0138 eV
MgO rate limit, proton diffusion alone: 604 nm/min
Acid consumed by MgO film: 12.6 %
Barrier shift if 1% sites active: 0.118 eV
Assumed proton barrier mode: 1500 cm^-1
Wigner factor, outside its valid range: 3.18
Barrier shift from Wigner factor, too small: 0.0297 eV
Silica acid rate at 80 C, upper estimate: 0.00161 nm/min
success
```
